# Why the zero-temperature Mott transition of DMFT lies at U_c2: test program

```python
"""Why the T=0 Mott transition of paramagnetic DMFT lies at U_c2.
Result under test: E_M(U)-E_I(U) = -integral_U^Uc2 (d_M-d_I) dU' < 0,
where M/I = metal/insulator, E = energy per site and d = dE/dU.
Half filling, semicircular band of half-width 2t, all energies in t.
The DMFT energy functional is evaluated with a small bath:
  metal (V0,): one level at zero energy, E stationary in the hopping V0
  insulator (): no bath level, the limit V0 -> 0 of the metal
  improved insulator (V1, eps): two levels at +-eps with hopping V1
On the imaginary axis y = omega - Im Sigma, g = |local lattice Green
function|, G = |impurity Green function|.
"""
from functools import lru_cache
import numpy as np
from scipy.optimize import brentq

LOG_STEP = 0.25
omega = np.exp(np.arange(-27.5, 27.6, LOG_STEP))
weight = omega * LOG_STEP          # trapezoid rule in log(omega)
column = omega[:, None]


@lru_cache(None)
def basis(n, filling):
    return [s for s in range(2**n) if bin(s).count("1") == filling]


@lru_cache(None)
def create(n, filling, site):
    """Creation operator from `filling` to `filling`+1 electrons of one spin."""
    old, new = basis(n, filling), basis(n, filling + 1)
    matrix = np.zeros((len(new), len(old)))
    for k, s in enumerate(old):
        if not s >> site & 1:
            sign = (-1)**bin(s & ((1 << site) - 1)).count("1")
            matrix[new.index(s | 1 << site), k] = sign
    return matrix


@lru_cache(None)
def one_body(n, filling):
    return np.array([[create(n, filling - 1, i) @ create(n, filling - 1, j).T
                      for j in range(n)] for i in range(n)])


def diagonalize(U, h, n_up, n_dn):
    ops_up, ops_dn = one_body(len(h), n_up), one_body(len(h), n_dn)
    t_up, t_dn = np.tensordot(h, ops_up), np.tensordot(h, ops_dn)
    occ_up, occ_dn = ops_up[0, 0].diagonal(), ops_dn[0, 0].diagonal()
    H = np.kron(t_up, np.eye(len(t_dn))) + np.kron(np.eye(len(t_up)), t_dn)
    H = H + U * np.diag(np.kron(occ_up - 0.5, occ_dn - 0.5))
    energies, states = np.linalg.eigh(H)
    return energies, states, np.kron(occ_up, occ_dn)


def impurity(U, levels, hops):
    """Ground energy, double occupancy and spin-averaged G of the impurity."""
    n = len(levels) + 1
    h = np.zeros((n, n))
    h[0, 1:] = h[1:, 0] = hops
    h[np.arange(1, n), np.arange(1, n)] = levels
    n_up, n_dn = (n + 1) // 2, n // 2
    energies, states, double = diagonalize(U, h, n_up, n_dn)
    ground = states[:, 0]
    G = np.zeros(len(omega))
    for target in (n_up + 1, n_up - 1):
        if 0 <= target <= n:
            ladder = (create(n, n_up, 0) if target > n_up
                      else create(n, target, 0).T)
            excited, vectors, _ = diagonalize(U, h, target, n_dn)
            full = np.kron(ladder, np.eye(len(basis(n, n_dn))))
            amplitude = vectors.T @ (full @ ground)
            gaps = excited - energies[0]
            G += (amplitude**2 * column / (column**2 + gaps**2)).sum(axis=1)
    return energies[0], ground**2 @ double, G


def lattice(U, bath):
    """Energy per site, impurity double occupancy, y, g and G."""
    bath = list(bath)
    levels, hops = [], []
    if len(bath) % 2:
        levels, hops = [0.0], [bath.pop(0)]
    if bath:
        levels, hops = levels + [bath[1], -bath[1]], hops + [bath[0]] * 2
    levels, hops = np.array(levels, float), np.array(hops, float)
    E_imp, d_imp, G = impurity(U, levels, hops)
    hyb = (hops**2 * column / (column**2 + levels**2)).sum(axis=1)
    y = 1 / G - hyb
    g = 2 / (y + np.sqrt(y**2 + 4))
    # for the semicircle the band average of ln|e-iy| is -ln(g)-g^2/2
    integrand = np.log1p((g - hyb) * G) - g**2 / 2
    E = (U / 4 + E_imp - 2 * levels[levels < 0].sum()
         - 2 / np.pi * (weight @ integrand))
    return E, d_imp, y, g, G


def energy(U, bath):
    return lattice(U, bath)[0]


def slope(U, bath, h=1e-3):
    """dE/dU at fixed bath; equals the slope of a stationary branch."""
    return (energy(U + h, bath) - energy(U - h, bath)) / (2 * h)


def hopping_force(U, V0, h=1e-3):
    """dE/dln(V0) divided by V0^2, which removes the insulating root V0=0."""
    difference = energy(U, [V0 * (1 + h)]) - energy(U, [V0 * (1 - h)])
    return difference / (2 * h * V0**2)


def metal(U):
    """Bath of the metal: the nonzero V0 at which E is stationary."""
    return [brentq(lambda V0: hopping_force(U, V0), 0.004, 2.0, xtol=1e-12)]


def gaps(U):
    """E_M-E_I and d_M-d_I."""
    bath = metal(U)
    return energy(U, bath) - energy(U, []), slope(U, bath) - slope(U, [])


# Limits of the functional, and closed forms for the one-level impurity.
band_mean = 8 / (3 * np.pi)                    # mean of |e| in the band
E_free = energy(0.0, [0.4, 0.6, 2.0])
assert abs(E_free + band_mean) < 1e-9
strong_ratio = energy(40.0, []) * (-2 * 40.0)
assert abs(strong_ratio - 1) < 0.01
U, V = 5.0, 0.3
E_two_site = impurity(U, np.array([0.0]), np.array([V]))[0]
assert abs(E_two_site + np.sqrt(U**2 + 64 * V**2) / 4) < 1e-11
y_formula = omega + U**2 / 4 * omega / (omega**2 + 9 * V**2)
middle = (omega > 1e-3) & (omega < 1e3)
assert np.allclose(lattice(U, [V])[2][middle], y_formula[middle], rtol=1e-7)


def stability_formula(U):
    """Coefficient A in E(V0)-E(0) = A V0^2 + O(V0^4)."""
    y0 = omega + U**2 / (4 * omega)
    g0 = 2 / (y0 + np.sqrt(y0**2 + 4))
    # 1/y0-g0 is written without cancellation as g0^3/(1-g0^2)
    K = weight @ (g0**3 / (1 - g0**2) / omega**3)
    return 6 / U - 36 * band_mean / U**2 - 9 * U**2 / (2 * np.pi) * K


def stability_numeric(U, bath=(), s=0.001):
    """The same coefficient from energies, extrapolated to s=V0^2 -> 0."""
    def ratio(x):
        return (energy(U, [np.sqrt(x), *bath]) - energy(U, bath)) / x
    return 2 * ratio(s / 2) - ratio(s)


# The merger from vanishing V0 on the metallic branch and from A=0.
small = np.array([0.001, 0.002, 0.004])
U_small = [brentq(lambda U: hopping_force(U, np.sqrt(s)), 4.5, 7.0)
           for s in small]
Uc2 = np.polyfit(small, U_small, 2)[-1]
Uc2_formula = brentq(stability_formula, 4.0, 8.0)
assert abs(Uc2 - Uc2_formula) < 1e-3
print("Unit: hopping t = 1; d, Z and ratios are dimensionless")
print(f"free-band energy from functional = {E_free:.6f} t")
print(f"strong coupling, U=40 t: -2UE/t^2 = {strong_ratio:.5f}")
print(f"merger U_c2: metallic branch {Uc2:.5f} t,"
      f" A=0 formula {Uc2_formula:.5f} t")
for U in (Uc2 - 0.1, Uc2 + 0.1):
    A_formula, A_numeric = stability_formula(U), stability_numeric(U)
    assert abs(A_formula - A_numeric) < 1e-4
    assert A_numeric * (U - Uc2) > 0
    print(f"A at U={U:.4f} t: formula {A_formula:.5f} /t,"
          f" energies {A_numeric:.5f} /t")

# Continuous merging: slope gap linear, energy gap quadratic in Uc2-U.
gap_d_1, gap_d_2 = gaps(Uc2 - 0.01)[1], gaps(Uc2 - 0.02)[1]
merge_d = 2 * gap_d_1 - gap_d_2
assert abs(merge_d) < 1e-5
alpha = gap_d_1 / 0.01
near_E, near_d = gaps(Uc2 - 0.05)
quadratic_ratio = -2 * near_E / (0.05 * near_d)
assert abs(quadratic_ratio - 1) < 0.05
print(f"d_M-d_I extrapolated to merger = {merge_d:.1e}")
print(f"alpha near U_c2 = {alpha:.5f} /t")
print(f"-2(E_M-E_I)/[(U_c2-U)(d_M-d_I)] at U_c2-0.05 t"
      f" = {quadratic_ratio:.4f}")

# Integral of the slope difference against directly computed energies.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
worst = 0.0
for U in (4.0, 4.5, 5.0, 5.5):
    points = U + (Uc2 - U) * (nodes + 1) / 2
    differences = np.array([gaps(u)[1] for u in points])
    assert np.all(differences > 0)
    area = -(Uc2 - U) / 2 * (node_weights @ differences)
    bath = metal(U)
    E_M, _, y, _, _ = lattice(U, bath)
    E_I, d_M, d_I = energy(U, []), slope(U, bath), slope(U, [])
    k = np.argmin(np.abs(np.log(omega / 1e-5)))
    Z = omega[k] / y[k]
    worst = max(worst, abs(area - (E_M - E_I)))
    assert worst < 1e-6 and E_M < E_I and 0 < Z < 1
    print(f"U={U:.1f} t: E_M={E_M:.6f} t, E_I={E_I:.6f} t")
    print(f"  V0={bath[0]:.5f} t, Z={Z:.4f}, d_M={d_M:.6f}, d_I={d_I:.6f}")
    print(f"  E_M-E_I={E_M-E_I:.7f} t, integral={area:.7f} t")
    print(f"  kinetic change={E_M-E_I-U*(d_M-d_I):.6f} t,"
          f" interaction change={U*(d_M-d_I):.6f} t")
print(f"largest |integral-direct| = {worst:.1e} t")

# Slope = impurity double occupancy + term from the finite bath.
U, h = 5.0, 1e-3
print(f"One-level bath at U={U:.1f} t")
for name, bath in (("metal", metal(U)), ("insulator", [])):
    _, d_imp, _, g, G = lattice(U, bath)
    dy_dU = (lattice(U + h, bath)[2] - lattice(U - h, bath)[2]) / (2 * h)
    correction = -2 / np.pi * (weight @ ((g - G) * dy_dU))
    d_slope = slope(U, bath)
    assert abs(d_imp + correction - d_slope) < 5e-6
    print(f"  {name}: dE/dU={d_slope:.6f}, d_imp={d_imp:.6f},"
          f" bath term={correction:.6f}")


def pair_insulator(U, U_grid):
    """Match the pair hybridization to t^2 g at two imaginary frequencies."""
    a, b = [np.argmin(np.abs(np.log(omega / (f * U_grid))))
            for f in (0.2, 0.6)]
    bath = np.array([0.7, U / 2])
    for _ in range(200):
        g = lattice(U, bath)[3]
        r_a, r_b = omega[a] / g[a], omega[b] / g[b]
        total = (omega[b]**2 - omega[a]**2) / (r_b - r_a)
        target = np.sqrt([total / 2, total * r_a - omega[a]**2])
        change = np.max(np.abs(target - bath))
        bath = (bath + target) / 2
        if change < 1e-10:
            return bath, True
    return bath, False


# Nearly self-consistent insulator: slope along the branch against d_imp.
print("Insulator with a pair of bath levels")
for U in (6.0, 8.0):
    h = 0.02
    (low, ok_low), (mid, ok_mid), (high, ok_high) = [
        pair_insulator(u, U) for u in (U - h, U, U + h)]
    assert ok_low and ok_mid and ok_high
    d_slope = (energy(U + h, high) - energy(U - h, low)) / (2 * h)
    d_imp = lattice(U, mid)[1]
    # 10%: the bath obeys self-consistency at two frequencies only
    assert abs(d_slope / d_imp - 1) < 0.10
    print(f"  U={U:.1f} t: V1={mid[0]:.4f} t, eps={mid[1]:.4f} t,"
          f" dE/dU={d_slope:.6f}, d_imp={d_imp:.6f}")

# Where this better insulator becomes unstable to a zero-energy level.
previous, crossing = None, None
for U in np.arange(7.5, 4.9, -0.25):
    bath, converged = pair_insulator(U, 6.0)
    if not converged:
        break
    A = stability_numeric(U, bath)
    if previous and previous[1] > 0 > A:
        crossing = U - A * (previous[0] - U) / (previous[1] - A)
        break
    previous = (U, A)
if crossing is None:
    print("  no stability sign change found in the scanned range")
else:
    print(f"  stability sign change, interpolated: U = {crossing:.2f} t")
print("tests ok")
```

Printed output:

```
Unit: hopping t = 1; d, Z and ratios are dimensionless
free-band energy from functional = -0.848826 t
strong coupling, U=40 t: -2UE/t^2 = 0.99969
merger U_c2: metallic branch 5.84497 t, A=0 formula 5.84497 t
A at U=5.7450 t: formula -0.02045 /t, energies -0.02045 /t
A at U=5.9450 t: formula 0.01903 /t, energies 0.01903 /t
d_M-d_I extrapolated to merger = 1.3e-07
alpha near U_c2 = 0.03403 /t
-2(E_M-E_I)/[(U_c2-U)(d_M-d_I)] at U_c2-0.05 t = 1.0003
U=4.0 t: E_M=-0.176884 t, E_I=-0.121369 t
  V0=0.51863 t, Z=0.3770, d_M=0.086728, d_I=0.028652
  E_M-E_I=-0.0555151 t, integral=-0.0555151 t
  kinetic change=-0.287819 t, interaction change=0.232303 t
U=4.5 t: E_M=-0.138514 t, E_I=-0.108524 t
  V0=0.45377 t, Z=0.2680, d_M=0.066779, d_I=0.023030
  E_M-E_I=-0.0299906 t, integral=-0.0299906 t
  kinetic change=-0.226861 t, interaction change=0.196871 t
U=5.0 t: E_M=-0.110077 t, E_I=-0.098094 t
  V0=0.36813 t, Z=0.1633, d_M=0.047001, d_I=0.018891
  E_M-E_I=-0.0119832 t, integral=-0.0119832 t
  kinetic change=-0.152534 t, interaction change=0.140550 t
U=5.5 t: E_M=-0.091481 t, E_I=-0.089465 t
  V0=0.24048 t, Z=0.0644, d_M=0.027416, d_I=0.015762
  E_M-E_I=-0.0020157 t, integral=-0.0020157 t
  kinetic change=-0.066116 t, interaction change=0.064100 t
largest |integral-direct| = 3.0e-09 t
One-level bath at U=5.0 t
  metal: dE/dU=0.047001, d_imp=0.034589, bath term=0.012412
  insulator: dE/dU=0.018891, d_imp=0.000000, bath term=0.018891
Insulator with a pair of bath levels
  U=6.0 t: V1=0.6544 t, eps=2.3330 t, dE/dU=0.015417, d_imp=0.015201
  U=8.0 t: V1=0.6746 t, eps=3.4792 t, dE/dU=0.008234, d_imp=0.008157
  stability sign change, interpolated: U = 5.77 t
tests ok
```
